# Oxygen isotope shift of an isolated Si-O-Si unit in silicon: verification in Python

```python
# Result under test: a harmonic, isolated Si-O-Si unit cannot give the oxygen
# isotope shift 1136 -> 1084 cm^-1 at any apex angle theta with 28Si masses.
# Antisymmetric stretch: omega^2 = kappa*(1/M + (1-cos(theta))/m).
# M: silicon mass, m: oxygen mass (u); kappa: force constant (N/m).
# rho: frequency ratio 16O/18O. Its upper bound is the value at 180 degrees.
# Further tests: arbitrary force fields, host lattice, quartic anharmonicity.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

M16, M18 = 15.994915, 17.999160       # oxygen isotope masses, u
SI28, SI30 = 27.976927, 29.973770     # silicon isotope masses, u
NU16, NU18 = 1136.0, 1084.0           # given lines, cm^-1
HOST_TOP = 520.0                      # rough top of silicon phonons, cm^-1
observed_ratio = NU16 / NU18
observed_shift = NU16 - NU18
rng = np.random.default_rng(7)


def wavenumber(eigenvalue):
    """Convert (N/m)/u to cm^-1."""
    omega = np.sqrt(eigenvalue / const.atomic_mass)
    return omega / (2 * np.pi * const.c * 100)


def eigenvalue_from_wavenumber(nu):
    """Convert cm^-1 to (N/m)/u."""
    return (2 * np.pi * const.c * 100 * nu) ** 2 * const.atomic_mass


def ratio_formula(theta_deg, silicon=SI28):
    s = 1 - np.cos(np.radians(theta_deg))
    return np.sqrt((1 / silicon + s / M16) / (1 / silicon + s / M18))


def mass_formula(theta_deg, ratio=observed_ratio):
    s = 1 - np.cos(np.radians(theta_deg))
    r2 = ratio ** 2
    return (r2 - 1) / (s * (1 / M16 - r2 / M18))


def shift_from_ratio(ratio):
    return NU16 * (1 - 1 / ratio)


# ---------- Cartesian normal modes of the planar three-atom unit ----------
def internal_coordinates(x):
    a, b = x[2:4] - x[0:2], x[4:6] - x[0:2]
    angle = np.arctan2(a[0] * b[1] - a[1] * b[0], a @ b) % (2 * np.pi)
    return np.array([np.hypot(*a), np.hypot(*b), angle])


def normal_modes(theta_deg, force, oxygen, silicon=SI28, lengths=(1.0, 1.0)):
    half = np.radians(theta_deg) / 2
    s, c = np.sin(half), np.cos(half)
    x0 = np.array([0, 0, -lengths[0] * s, -lengths[0] * c,
                   lengths[1] * s, -lengths[1] * c])
    h = 1e-4
    jac = np.array([(internal_coordinates(x0 + h * e)
                     - internal_coordinates(x0 - h * e)) / (2 * h)
                    for e in np.eye(6)]).T
    masses = np.array([oxygen] * 2 + [silicon] * 4)
    hessian = jac.T @ force @ jac
    values, vectors = eigh(hessian / np.sqrt(np.outer(masses, masses)))
    return values[3:], vectors[:, 3:]   # drop translations and rotation


def antisymmetric_eigenvalue(theta_deg, force, oxygen, silicon=SI28):
    values, vectors = normal_modes(theta_deg, force, oxygen, silicon)
    return values[np.argmax(np.abs(vectors[0]))]


symmetric_force = np.array([[500., 30., 12.], [30., 500., 12.],
                            [12., 12., 40.]])
kappa_test = symmetric_force[0, 0] - symmetric_force[0, 1]
scan = np.linspace(60, 180, 25)
scan_ratios = []
for theta in scan:
    pair = []
    for oxygen in (M16, M18):
        value = antisymmetric_eigenvalue(theta, symmetric_force, oxygen)
        s = 1 - np.cos(np.radians(theta))
        assert np.isclose(value, kappa_test * (1 / SI28 + s / oxygen),
                          rtol=1e-6)
        pair.append(value)
    scan_ratios.append(np.sqrt(pair[0] / pair[1]))
scan_ratios = np.array(scan_ratios)
assert np.all(np.diff(scan_ratios) > 0)
bound = ratio_formula(180)
assert np.isclose(scan_ratios[-1], bound, rtol=1e-6)
lowest_observed = (NU16 - 0.5) / (NU18 + 0.5)
highest_observed = (NU16 + 0.5) / (NU18 - 0.5)
assert scan_ratios.max() < lowest_observed

# Silicon mass that would fit: root search on diagonalized modes
for theta in (100, 140, 180):
    def mismatch(silicon):
        v16 = antisymmetric_eigenvalue(theta, symmetric_force, M16, silicon)
        v18 = antisymmetric_eigenvalue(theta, symmetric_force, M18, silicon)
        return np.sqrt(v16 / v18) - observed_ratio
    fitted = brentq(mismatch, 20, 200)
    assert np.isclose(fitted, mass_formula(theta), rtol=1e-4)
    assert fitted > SI28

# ---------- Bound without any symmetry of the force field ----------
largest_random = 0.0
for _ in range(300):
    a = rng.normal(size=(3, 3))
    force = a @ a.T + 0.1 * np.eye(3)
    theta = rng.uniform(60, 180)
    lengths = rng.uniform(0.8, 1.2, size=2)
    v16, modes = normal_modes(theta, force, M16, lengths=lengths)
    v18, _unused = normal_modes(theta, force, M18, lengths=lengths)
    ratios = np.sqrt(v16 / v18)
    assert np.all(ratios <= bound + 1e-6)
    largest_random = max(largest_random, ratios.max())
    share = modes[0] ** 2 + modes[1] ** 2
    assert np.all(share <= 2 * SI28 / (2 * SI28 + M16) + 1e-6)

# Logarithmic mass slope equals minus the oxygen kinetic-energy share
force = np.array([[5., .4, .2], [.4, 3., .1], [.2, .1, .6]])
step = 1e-3
values, modes = normal_modes(130, force, M16)
upper = normal_modes(130, force, M16 * np.exp(step))[0]
lower = normal_modes(130, force, M16 * np.exp(-step))[0]
slope = (np.log(upper) - np.log(lower)) / (2 * step)
assert np.allclose(slope, -(modes[0] ** 2 + modes[1] ** 2), atol=1e-5)
_, linear_modes = normal_modes(180, symmetric_force, M16)
oxygen_share = linear_modes[0, np.argmax(np.abs(linear_modes[0]))] ** 2
assert np.isclose(oxygen_share, 2 * SI28 / (2 * SI28 + M16), rtol=1e-6)


# ---------- Harmonic host: oxygen bonded only to two silicon atoms ----------
def add_spring(matrix, i, j, k):
    matrix[i, i] += k
    matrix[j, j] += k
    matrix[i, j] -= k
    matrix[j, i] -= k


def top_eigenvalue(matrix, oxygen, oxygen_site):
    masses = np.full(len(matrix), SI28)
    masses[oxygen_site] = oxygen
    return eigh(matrix / np.sqrt(np.outer(masses, masses)),
                eigvals_only=True)[-1]


host_limit = SI28 * eigenvalue_from_wavenumber(HOST_TOP)
largest_host_ratio = 0.0
for _ in range(200):
    a = rng.normal(size=(8, 8))
    host = a @ a.T
    host *= host_limit / eigh(host, eigvals_only=True)[-1]
    matrix = np.zeros((9, 9))
    matrix[1:, 1:] = host
    add_spring(matrix, 0, 1, rng.uniform(300, 600))
    add_spring(matrix, 0, 2, rng.uniform(300, 600))
    ratio = np.sqrt(top_eigenvalue(matrix, M16, 0)
                    / top_eigenvalue(matrix, M18, 0))
    assert ratio <= bound + 1e-10
    largest_host_ratio = max(largest_host_ratio, ratio)


# ---------- Linear silicon chain with oxygen in the middle ----------
def chain_result(host_top, second_fraction=0.0, n=8):
    """Fit the O-Si spring to the 16O line; return spring and shift."""
    host_k = SI28 * eigenvalue_from_wavenumber(host_top) / 4

    def chain(k):
        matrix = np.zeros((2 * n + 1, 2 * n + 1))
        for i in range(n - 1):
            add_spring(matrix, i, i + 1, host_k)
            add_spring(matrix, 2 * n - i, 2 * n - i - 1, host_k)
        for side in (-1, 1):
            add_spring(matrix, n, n + side, k)
            add_spring(matrix, n, n + 2 * side, k * second_fraction)
        return matrix

    def line(k, oxygen):
        return wavenumber(top_eigenvalue(chain(k), oxygen, n))
    k = brentq(lambda z: line(z, M16) - NU16, 50, 2000)
    return k, NU16 - line(k, M18), host_k


best_shift = shift_from_ratio(bound)
free_k, free_shift, _ = chain_result(0.0)
assert np.isclose(free_shift, best_shift, rtol=1e-8)
chain_shifts = [chain_result(top)[1] for top in (0, 200, 400, HOST_TOP)]
assert np.all(np.diff(chain_shifts) < 0)
chain_k, chain_shift, host_k = chain_result(HOST_TOP)
second_needed = brentq(
    lambda f: chain_result(HOST_TOP, f)[1] - observed_shift, 0, 0.5)
second_k = second_needed * chain_result(HOST_TOP, second_needed)[0]
kappa_linear = eigenvalue_from_wavenumber(NU16) / (1 / SI28 + 2 / M16)
assert np.isclose(kappa_linear, free_k, rtol=1e-8)

# ---------- Quartic anharmonicity in one stretching coordinate ----------
size = 80
lowering = np.diag(np.sqrt(np.arange(1, size)), 1)
position = (lowering + lowering.T) / np.sqrt(2)
momentum_squared = -((lowering - lowering.T) @ (lowering - lowering.T)) / 2
x2 = position @ position
x4 = x2 @ x2


def fundamental(relative_mass, quartic):
    h = momentum_squared / (2 * relative_mass) + x2 / 2 + quartic * x4
    levels = eigh(h, eigvals_only=True, subset_by_index=[0, 1])
    return levels[1] - levels[0]


relative_mass18 = bound ** 2
small = 1e-5
up16 = fundamental(1, small) - fundamental(1, 0)
up18 = fundamental(relative_mass18, small) - fundamental(relative_mass18, 0)
assert np.isclose(up16 / up18, bound ** 2, rtol=1e-3)
quartic_needed = brentq(lambda g: fundamental(1, g)
                        / fundamental(relative_mass18, g)
                        - observed_ratio, 0, 0.2)
upshift = NU16 * (1 - 1 / fundamental(1, quartic_needed))
upshift_estimate = (bound ** 2 * NU18 * (observed_ratio - bound)
                    / (bound ** 2 - bound))
# The estimate is first order; the next order is about a tenth of it.
assert abs(upshift / upshift_estimate - 1) < 0.2

# ---------- Output ----------
print(f"mass 16O: {M16:.6f} u")
print(f"mass 18O: {M18:.6f} u")
print(f"mass 28Si: {SI28:.6f} u")
print(f"mass 30Si: {SI30:.6f} u")
print(f"given 16O line: {NU16:.0f} cm^-1")
print(f"given 18O line: {NU18:.0f} cm^-1")
print(f"observed shift: {observed_shift:.0f} cm^-1")
print(f"observed ratio: {observed_ratio:.5f} (no unit)")
print(f"lowest ratio allowed by rounding: {lowest_observed:.5f} (no unit)")
print(f"highest ratio allowed by rounding: {highest_observed:.5f} (no unit)")
print(f"largest model ratio, 180 deg: {bound:.5f} (no unit)")
print(f"squared observed ratio: {observed_ratio**2:.5f} (no unit)")
print(f"squared largest model ratio: {bound**2:.5f} (no unit)")
for theta in (100, 120, 140, 160, 180):
    print(f"angle {theta} deg: shift "
          f"{shift_from_ratio(ratio_formula(theta)):.2f} cm^-1, "
          f"fitted Si mass {mass_formula(theta):.2f} u")
print(f"best 18O line of model: {NU16 - best_shift:.2f} cm^-1")
print(f"missing shift at 180 deg: {observed_shift - best_shift:.2f} cm^-1")
print(f"shift for infinite Si mass: "
      f"{shift_from_ratio(np.sqrt(M18 / M16)):.2f} cm^-1")
print(f"fitted mass at 180 deg, rounding low: "
      f"{mass_formula(180, lowest_observed):.2f} u")
print(f"fitted mass at 180 deg, rounding high: "
      f"{mass_formula(180, highest_observed):.2f} u")
print(f"kappa at 180 deg: {kappa_linear:.1f} N/m")
print(f"oxygen kinetic share, 16O, 180 deg: {oxygen_share:.4f} (no unit)")
print(f"largest ratio, 300 random force fields: "
      f"{largest_random:.5f} (no unit)")
print(f"largest ratio, 200 random hosts: {largest_host_ratio:.5f} (no unit)")
print(f"shift with two 30Si, 180 deg, kappa refitted to higher given line: "
      f"{shift_from_ratio(ratio_formula(180, SI30)):.2f} cm^-1")
print(f"rough top of host phonons: {HOST_TOP:.0f} cm^-1")
print(f"host spring in chain: {host_k:.1f} N/m")
print(f"O-Si spring in chain: {chain_k:.1f} N/m")
print(f"shift in chain with back bonds: {chain_shift:.2f} cm^-1")
print(f"second-neighbour/first spring needed: {second_needed:.4f} (no unit)")
print(f"second-neighbour spring needed: {second_k:.1f} N/m")
print(f"quartic upshift needed, diagonalized: {upshift:.1f} cm^-1")
print(f"quartic upshift needed, first order: {upshift_estimate:.1f} cm^-1")
print("finished without a failed check")
```

It prints:

```
mass 16O: 15.994915 u
mass 18O: 17.999160 u
mass 28Si: 27.976927 u
mass 30Si: 29.973770 u
given 16O line: 1136 cm^-1
given 18O line: 1084 cm^-1
observed shift: 52 cm^-1
observed ratio: 1.04797 (no unit)
lowest ratio allowed by rounding: 1.04703 (no unit)
highest ratio allowed by rounding: 1.04892 (no unit)
largest model ratio, 180 deg: 1.04633 (no unit)
squared observed ratio: 1.09824 (no unit)
squared largest model ratio: 1.09481 (no unit)
angle 100 deg: shift 43.36 cm^-1, fitted Si mass 55.67 u
angle 120 deg: shift 46.76 cm^-1, fitted Si mass 43.56 u
angle 140 deg: shift 48.83 cm^-1, fitted Si mass 37.00 u
angle 160 deg: shift 49.95 cm^-1, fitted Si mass 33.69 u
angle 180 deg: shift 50.30 cm^-1, fitted Si mass 32.67 u
best 18O line of model: 1085.70 cm^-1
missing shift at 180 deg: 1.70 cm^-1
shift for infinite Si mass: 65.11 cm^-1
fitted mass at 180 deg, rounding low: 29.83 u
fitted mass at 180 deg, rounding high: 35.96 u
kappa at 180 deg: 472.9 N/m
oxygen kinetic share, 16O, 180 deg: 0.7777 (no unit)
largest ratio, 300 random force fields: 1.04633 (no unit)
largest ratio, 200 random hosts: 1.04563 (no unit)
shift with two 30Si, 180 deg, kappa refitted to higher given line: 51.07 cm^-1
rough top of host phonons: 520 cm^-1
host spring in chain: 111.4 N/m
O-Si spring in chain: 466.8 N/m
shift in chain with back bonds: 48.84 cm^-1
second-neighbour/first spring needed: 0.1774 (no unit)
second-neighbour spring needed: 74.7 N/m
quartic upshift needed, diagonalized: 42.9 cm^-1
quartic upshift needed, first order: 40.1 cm^-1
finished without a failed check
```
